# Choosing nonnegative lamp-zone powers for a uniform wafer temperature: verification in Python

```python
"""
Result under test: the nonnegative lamp-ring powers p that minimise the
area-weighted variance of a wafer's temperature, at fixed mean temperature,
follow from ONE nonnegative least-squares solve and a rescaling.
Linearised finite-volume model:  K theta = G p - b,  theta = T - T0,
  K  conduction plus linearised radiation (W/K), G absorbed power per kW lamp,
  b  radiation loss at the uniform target temperature T0 (W).
Then theta = M p - c with M = K^-1 G and c = K^-1 b.
Lengths in m, temperatures in K, lamp powers in kW inside the program.
Wafer parameters are rough values typical of hot silicon.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import null_space
from scipy.optimize import nnls
from scipy.special import iv

SIGMA = const.Stefan_Boltzmann
RADIUS, THICK = 0.150, 0.775e-3
T0, T_WALL, T_RING = 1273.0, 350.0, 1223.0
K0, K_EXPONENT, EMISS = 25.0, -1.2, 0.7
RINGS = np.array([0.0, 36.0, 72.0, 108.0, 144.0, 180.0]) * 1e-3
HEIGHT = 0.080
H_RAD = 4 * EMISS * SIGMA * T0**3          # linearised loss of one face


def captured(rho, a, height):
    """Fraction of a Lambertian ring's power that lands on a disc."""
    s = height**2 + a**2
    root = np.sqrt((s + rho**2)**2 - 4 * a**2 * rho**2)
    return 0.5 * (1 - (s - rho**2) / root)


def build(n, height=HEIGHT, rim_sink=T_RING, wall_reflect=0.0):
    """Annular cells plus one rim node without volume, shaded from the lamps."""
    faces = np.linspace(0, RADIUS, n + 1)
    dr = RADIUS / n
    area = np.pi * np.diff(faces**2)
    multiple = 1 / (1 - (1 - EMISS) * wall_reflect)
    loss_area = np.append(2 * area * (1 - wall_reflect) * multiple,
                          2 * np.pi * RADIUS * THICK)
    sink = np.append(np.full(n, T_WALL), rim_sink)
    gaps = np.append(np.full(n - 1, dr), dr / 2)
    shape = 2 * np.pi * faces[1:] * THICK / gaps
    G = np.zeros((n + 1, len(RINGS)))
    for j, a in enumerate(RINGS):
        G[:n, j] = 1e3 * EMISS * multiple * np.diff(captured(faces, a, height))
    K = np.diag(H_RAD * loss_area)
    for i in range(n):
        g = K0 * shape[i]
        K[i, i] += g
        K[i + 1, i + 1] += g
        K[i, i + 1] -= g
        K[i + 1, i] -= g
    b = EMISS * SIGMA * loss_area * (T0**4 - sink**4)
    nodes = np.append((faces[1:] + faces[:-1]) / 2, RADIUS)
    return dict(n=n, nodes=nodes, area=area, w=area / area.sum(), G=G, K=K,
                b=b, loss_area=loss_area, sink=sink, shape=shape,
                M=np.linalg.solve(K, G), c=np.linalg.solve(K, b))


def imbalance(T, heat, model):
    """Nonlinear energy balance: heat leaving each node minus heat supplied."""
    k_face = K0 * ((T[1:] + T[:-1]) / (2 * T0))**K_EXPONENT
    flow = k_face * model["shape"] * (T[:-1] - T[1:])
    out = EMISS * SIGMA * model["loss_area"] * (T**4 - model["sink"]**4)
    out[:-1] += flow
    out[1:] -= flow
    return out - heat


def steady(heat, model):
    """Nonlinear steady state by iteration with the fixed matrix K."""
    T = np.full(model["n"] + 1, T0)
    K_inverse = np.linalg.inv(model["K"])
    for _ in range(200):
        step = K_inverse @ imbalance(T, heat, model)
        T = T - step
        if np.max(np.abs(step)) < 1e-10:
            return T
    raise RuntimeError("nonlinear steady state did not converge")


def reduced(model):
    """Homogeneous spread matrix B, mean gains m, mean deficit c_mean."""
    n, w = model["n"], model["w"]
    M, c = model["M"][:n], model["c"][:n]
    m, c_mean = w @ M, w @ c
    B = np.sqrt(w)[:, None] * (M - np.outer(c, m) / c_mean)
    return B, m, c_mean


def optimise(model, mu=1.0):
    B, m, c_mean = reduced(model)
    A = np.vstack([B, np.sqrt(mu) * m])
    rhs = np.append(np.zeros(len(B)), np.sqrt(mu) * c_mean)
    x, _ = nnls(A, rhs)
    return x * c_mean / (m @ x)


def subset_solution(model, zones):
    """Least squares with fixed mean, signs free, only given zones lit."""
    n, w = model["n"], model["w"]
    zones = list(zones)
    M, c = model["M"][:n][:, zones], model["c"][:n]
    m, c_mean = w @ M, w @ c
    part = m * c_mean / (m @ m)
    if len(zones) > 1:
        Z = null_space(m[None, :])
        s = np.sqrt(w)
        z = np.linalg.lstsq(s[:, None] * (M @ Z), s * (c - M @ part),
                            rcond=None)[0]
        part = part + Z @ z
    p = np.zeros(len(RINGS))
    p[zones] = part
    return p


def rms(theta, model):
    t = theta[:model["n"]]
    return np.sqrt(model["w"] @ (t - model["w"] @ t)**2)


def deviation(p, model):
    return model["M"] @ p - model["c"]


# --- lamp optics: closed form against the double integral of irradiance
for a, rho in [(0.0, 0.05), (0.072, 0.10), (0.144, 0.15), (0.18, 0.15)]:
    direct = dblquad(lambda phi, r: 2 * r * HEIGHT**2 / np.pi
                     / (HEIGHT**2 + r*r + a*a - 2*r*a*np.cos(phi))**2,
                     0, rho, 0, np.pi)[0]
    assert abs(direct - captured(rho, a, HEIGHT)) < 1e-7

# --- linearisation: K against finite differences of the nonlinear balance
small = build(20)
numeric = np.zeros_like(small["K"])
for i in range(21):
    d = np.zeros(21)
    d[i] = 0.01
    numeric[:, i] = (imbalance(T0 + d, 0.0, small)
                     - imbalance(T0 - d, 0.0, small)) / 0.02
assert np.max(np.abs(numeric - small["K"])) < 1e-6 * np.max(small["K"])
inverse = np.linalg.inv(small["K"])
assert inverse.min() > -1e-14 * inverse.max()      # rounding allowance only

# --- rim dip: finite volumes against the Bessel solution, second order
decay = np.sqrt(K0 * THICK / (2 * H_RAD))
rim_flux = EMISS * SIGMA * (T0**4 - T_RING**4)
amplitude = rim_flux / (K0 * iv(1, RADIUS / decay) / decay
                        + H_RAD * iv(0, RADIUS / decay))
errors = []
for n in (150, 300):
    mod = build(n)
    load = np.zeros(n + 1)
    load[-1] = -mod["b"][-1]
    dip = np.linalg.solve(mod["K"], load)
    errors.append(np.max(np.abs(dip + amplitude * iv(0, mod["nodes"] / decay))))
rim_dip = amplitude * iv(0, RADIUS / decay)
assert errors[0] < 0.02 * rim_dip and 3.4 < errors[0] / errors[1] < 4.6

# --- optimum against enumeration of every set of lit zones
wafer = build(150)
p_opt = optimise(wafer)
theta = deviation(p_opt, wafer)
best, p_best = np.inf, None
for size in range(1, len(RINGS) + 1):
    for zones in combinations(range(len(RINGS)), size):
        trial = subset_solution(wafer, zones)
        if trial.min() >= -1e-9 * np.abs(trial).sum():
            value = rms(deviation(trial, wafer), wafer)
            if value < best:
                best, p_best = value, trial
assert abs(rms(theta, wafer) - best) < 1e-6 * best
assert np.allclose(p_opt, p_best, atol=1e-4 * p_opt.sum())
assert p_opt.min() >= 0 and abs(wafer["w"] @ theta[:150]) < 1e-8
for mu in (1e-2, 1e2):
    assert np.allclose(optimise(wafer, mu), p_opt, atol=1e-5 * p_opt.sum())

# --- optimality certificate
B, m, c_mean = reduced(wafer)
assert m.min() > 0 and c_mean > 0
variance = np.sum((B @ p_opt)**2)
excess = B.T @ (B @ p_opt) - variance / c_mean * m
tol = 1e-8 * np.max(B.T @ B) * p_opt.sum()
lit = p_opt > 1e-9 * p_opt.sum()
assert np.all(np.abs(excess[lit]) < tol) and np.all(excess > -tol)

# --- size and order of the linearisation error
T_full = steady(wafer["G"] @ p_opt, wafer)
drive = wafer["G"] @ p_opt - wafer["b"]
err_full = T_full - T0 - theta
err_half = steady(wafer["b"] + drive / 2, wafer) - T0 - theta / 2
order_ratio = np.linalg.norm(err_full) / np.linalg.norm(err_half)
assert 3.7 < order_ratio < 4.3

# --- mesh convergence of the optimum
fine = build(300)
rms_fine = rms(deviation(optimise(fine), fine), fine)
assert abs(rms_fine - best) < 0.01 * best

# --- comparison settings
p_free = subset_solution(wafer, range(len(RINGS)))
p_clip = np.maximum(p_free, 0)
p_clip *= c_mean / (m @ p_clip)
p_equal = np.full(len(RINGS), c_mean / m.sum())
rms_free, rms_clip, rms_equal = [rms(deviation(p, wafer), wafer)
                                 for p in (p_free, p_clip, p_equal)]
assert rms_free <= best * (1 + 1e-9) and rms_clip >= best * (1 - 1e-9)
assert rms_equal >= best * (1 - 1e-9)

# --- neglected effects, computed for this wafer
inner = wafer["nodes"] < 0.075
patched = dict(wafer, loss_area=wafer["loss_area"] * np.where(inner, 1.005, 1))
patch_shift = (steady(wafer["G"] @ p_opt, patched) - T_full)[0]
FILM = 5.0
gas_loss = np.append(wafer["area"], 0) * inner * FILM * (T0 - T_WALL)
gas_shift = (steady(wafer["G"] @ p_opt - gas_loss, wafer) - T_full)[0]
through = EMISS * SIGMA * T0**4 * THICK / K0
lamp_error = 0.01 * np.max(np.abs(wafer["M"] * p_opt), axis=0)
cold_rim = build(150, rim_sink=T_WALL)
mirror = build(150, wall_reflect=0.5)
p_cold, p_mirror = optimise(cold_rim), optimise(mirror)
WAVE = 950e-9
c2 = const.h * const.c / const.k
planck_factor = np.expm1(c2 / (WAVE * T0))
T_read = c2 / (WAVE * np.log1p(1.01 * planck_factor))
wien_shift = -WAVE * T0**2 / c2 * 0.01
assert abs((T_read - T0) / wien_shift - 1) < 0.02

# --- printed numbers
def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)

print(f"wafer radius {RADIUS*1e3:.0f} mm, thickness {THICK*1e3:.3f} mm")
print(f"target {T0:.0f} K, walls {T_WALL:.0f} K, guard ring {T_RING:.0f} K")
print(f"conductivity at target {K0:.0f} W/(m K), exponent {K_EXPONENT}")
print(f"emissivity = absorptivity {EMISS}; cells {wafer['n']}")
print("lamp ring radii (mm):", row(RINGS * 1e3, 0))
print(f"lamp height {HEIGHT*1e3:.0f} mm")
print("fraction of ring power landing on wafer:",
      row(captured(RADIUS, RINGS, HEIGHT)))
print(f"loss of one face at target {EMISS*SIGMA*(T0**4-T_WALL**4)/1e3:.1f} kW/m2")
print(f"linearised loss, both faces {2*H_RAD:.1f} W/(m2 K)")
print(f"total loss at target {wafer['b'].sum()/1e3:.3f} kW")
print(f"thermal decay length {decay*1e3:.3f} mm")
print(f"rim dip if faces are balanced {rim_dip:.3f} K")
print(f"rim dip mesh error, 150 and 300 cells {errors[0]:.5f} {errors[1]:.5f} K")
print("mean gain m (K/kW):", row(m))
print(f"mean deficit c_mean {c_mean:.3f} K")
print("optimal powers (kW):", row(p_opt))
print(f"optimal total power {p_opt.sum():.3f} kW")
print("sign-free powers (kW):", row(p_free))
print("clipped, rescaled powers (kW):", row(p_clip))
print(f"equal power per ring {p_equal[0]:.3f} kW")
print(f"rms nonuniformity, optimal {best:.4f} K (300 cells {rms_fine:.4f} K)")
print(f"rms nonuniformity, sign-free {rms_free:.4f} K")
print(f"rms nonuniformity, clipped {rms_clip:.4f} K")
print(f"rms nonuniformity, equal powers {rms_equal:.4f} K (linear model)")
print("variance slope for lighting each zone (K2/kW):",
      row(2 * np.where(lit, 0, excess), 5))
print("radius (mm), linear deviation (K), nonlinear deviation (K):")
for i in (0, 30, 60, 90, 120, 135, 145, 150):
    print(f"  {wafer['nodes'][i]*1e3:6.1f} {theta[i]:9.4f} {T_full[i]-T0:9.4f}")
print(f"nonlinear rms {rms(T_full, wafer):.4f} K, "
      f"mean offset {wafer['w'] @ T_full[:150] - T0:.4f} K")
print(f"largest linearisation error {np.max(np.abs(err_full)):.5f} K")
print(f"error ratio, full to half drive {order_ratio:.3f}")
print("height (mm), smallest sign-free power (kW), zones off,"
      " rms optimal, rms sign-free (K):")
for height in (0.04, 0.06, 0.08, 0.12):
    mod = build(150, height=height)
    po, pf = optimise(mod), subset_solution(mod, range(len(RINGS)))
    print(f"  {height*1e3:4.0f} {pf.min():10.3f} {np.sum(po < 1e-9*po.sum())}"
          f" {rms(deviation(po, mod), mod):.4f}"
          f" {rms(deviation(pf, mod), mod):.4f}")
print(f"rim facing wall temperature, still unlit: reoptimised rms {rms(deviation(p_cold, cold_rim), cold_rim):.3f} K,"
      f" rim {deviation(p_cold, cold_rim)[-1]:.2f} K")
print(f"wall reflectivity 0.5: rms {rms(deviation(p_mirror, mirror), mirror):.3f} K,"
      f" total power {p_mirror.sum():.2f} kW")
print(f"drop through thickness, wall emission neglected {through:.2f} K")
print(f"gas film {FILM:.0f} W/(m2 K) on one face, r < 75 mm, film loss fixed at its target-temperature value: centre {gas_shift:.2f} K")
print(f"back emissivity +1 percent, r < 75 mm: centre {patch_shift:.2f} K")
print("peak shift for 1 percent power error per zone (K):", row(lamp_error, 2))
print(f"pyrometer {WAVE*1e9:.0f} nm, assumed emissivity 1 percent high:"
      f" {T_read-T0:.3f} K (Wien {wien_shift:.3f} K)")
print("verified")
```

It prints:

```
wafer radius 150 mm, thickness 0.775 mm
target 1273 K, walls 350 K, guard ring 1223 K
conductivity at target 25 W/(m K), exponent -1.2
emissivity = absorptivity 0.7; cells 150
lamp ring radii (mm): 0 36 72 108 144 180
lamp height 80 mm
fraction of ring power landing on wafer: 0.779 0.762 0.707 0.591 0.405 0.219
loss of one face at target 103.6 kW/m2
linearised loss, both faces 655.1 W/(m2 K)
total loss at target 14.663 kW
thermal decay length 5.438 mm
rim dip if faces are balanced 3.189 K
rim dip mesh error, 150 and 300 cells 0.01232 0.00308 K
mean gain m (K/kW): 11.756 11.511 10.666 8.900 6.089 3.287
mean deficit c_mean 315.135 K
optimal powers (kW): 0.000 3.177 4.029 10.869 1.486 39.488
optimal total power 59.050 kW
sign-free powers (kW): -0.139 3.459 3.724 11.239 0.984 39.919
clipped, rescaled powers (kW): 0.000 3.442 3.705 11.181 0.979 39.713
equal power per ring 6.036 kW
rms nonuniformity, optimal 0.2969 K (300 cells 0.2985 K)
rms nonuniformity, sign-free 0.2932 K
rms nonuniformity, clipped 1.5469 K
rms nonuniformity, equal powers 127.1058 K (linear model)
variance slope for lighting each zone (K2/kW): 0.03164 0.00000 0.00000 0.00000 0.00000 0.00000
radius (mm), linear deviation (K), nonlinear deviation (K):
     0.5   -0.1791   -0.1791
    30.5    0.1420    0.1420
    60.5   -0.1700   -0.1700
    90.5    0.2124    0.2124
   120.5   -0.2709   -0.2709
   135.5    0.3942    0.3940
   145.5    0.0120    0.0113
   150.0   -1.7065   -1.7063
nonlinear rms 0.2970 K, mean offset -0.0001 K
largest linearisation error 0.00077 K
error ratio, full to half drive 4.000
height (mm), smallest sign-free power (kW), zones off, rms optimal, rms sign-free (K):
    40      0.265 0 0.8579 0.8579
    60      0.225 0 0.2847 0.2847
    80     -0.139 1 0.2969 0.2932
   120    -94.177 2 0.6826 0.2591
rim facing wall temperature, still unlit: reoptimised rms 2.127 K, rim -12.87 K
wall reflectivity 0.5: rms 0.333 K, total power 29.89 kW
drop through thickness, wall emission neglected 3.23 K
gas film 5 W/(m2 K) on one face, r < 75 mm, film loss fixed at its target-temperature value: centre -7.11 K
back emissivity +1 percent, r < 75 mm: centre -1.58 K
peak shift for 1 percent power error per zone (K): 0.00 1.15 0.69 1.15 0.11 1.96
pyrometer 950 nm, assumed emissivity 1 percent high: -1.064 K (Wien -1.070 K)
verified
```
